# Natural-convection limiting current at a vertical copper cathode, with inertia correction: test program

```python
"""
Natural convection at a vertical copper cathode at its limiting current.
Result under test, for laminar flow and large Schmidt number:
    delta_av = L / (C Ra^(1/4)),   i_av = 2 F D c_b / delta_av,
    Ra = g (drho/dc) c_b L^3 / (mu D),   C about 0.67.
L height, D cupric diffusivity, c_b bulk cupric concentration, mu viscosity,
rho density, F Faraday constant, theta = 1 - c/c_b the depletion.
f is the scaled stream function, eta the scaled distance from the wall.
The formula is compared with a direct march of the boundary-layer equations.
All quantities are in SI units unless a printed label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_bvp, cumulative_trapezoid
from scipy.linalg import solve_banded

# Rough typical properties of an acid copper sulfate bath near 25 C
height = 0.10
bulk_copper = 100.0
bulk_acid = 1500.0
diffusivity = 6.0e-10
viscosity = 1.3e-3
density = 1100.0
density_per_copper = 0.15
density_per_acid = 0.060
ratio_proton = 13.0       # proton diffusivity / cupric diffusivity
ratio_bisulfate = 2.0     # bisulfate diffusivity / cupric diffusivity
viscosity_change = 0.06   # rough fractional change from wall to bulk
overpotential = 0.4
heat_conductivity = 0.6
heat_diffusivity = 1.4e-7
heat_expansion = 3.0e-4
copper_molar_mass = 0.063546
copper_density = 8960.0
gravity = constants.g
faraday = constants.N_A * constants.e


def checked_bvp(equations, boundary, mesh, guess):
    solution = solve_bvp(equations, boundary, mesh, guess,
                         tol=1e-6, max_nodes=20000)
    assert solution.status == 0, solution.message
    return solution


# Similarity solution without inertia
def inner_equations(eta, s):
    f, f1, f2, theta, slope = s
    return np.vstack((f1, f2, -theta, slope, -3 * f * slope))


def inner_boundary(a, b):
    return np.array([a[0], a[1], a[3] - 1, b[2], b[3]])


eta_end = 12.0
eta = np.linspace(0, eta_end, 241)
decay = np.exp(-eta)
start = np.vstack((0.8 * (eta - 1 + decay), 0.8 * (1 - decay), 0.8 * decay,
                   np.exp(-0.7 * eta), -0.7 * np.exp(-0.7 * eta)))
inner = checked_bvp(inner_equations, inner_boundary, eta, start)
wall_gradient = -inner.sol(0.0)[4]
outer_speed = inner.sol(eta_end)[1]
local_coefficient = wall_gradient / np.sqrt(2)
mean_coefficient = 4 * local_coefficient / 3

# Integral estimate with a quadratic depletion profile, done symbolically
z, s, x_sym = sp.symbols("z s x", positive=True)
shear_shape = sp.integrate((1 - s)**2, (s, z, 1))
speed_shape = sp.integrate(shear_shape.subs(z, s), (s, 0, z))
transport = sp.integrate(sp.expand(speed_shape * (1 - z)**2), (z, 0, 1))
assert sp.simplify(transport - sp.Rational(1, 63)) == 0
edge = (168 * x_sym)**sp.Rational(1, 4)
assert sp.simplify(sp.diff(transport * edge**3, x_sym) - 2 / edge) == 0
integral_coefficient = (8 / 3) / 168**0.25
assert 1.0 < integral_coefficient / mean_coefficient < 1.15

# Main estimate
density_difference = density_per_copper * bulk_copper
rayleigh = (gravity * density_difference * height**3
            / (viscosity * diffusivity))
schmidt = viscosity / (density * diffusivity)
grashof = rayleigh / schmidt
sherwood = mean_coefficient * rayleigh**0.25
delta_mean = height / sherwood
current_mean = 2 * faraday * diffusivity * bulk_copper / delta_mean
delta_top = 4 * delta_mean / 3
current_top = 0.75 * current_mean
delta_low = delta_top * (0.01 / height)**0.25
length_scale = height * (4 / rayleigh)**0.25
speed_scale = 4 * diffusivity / height * np.sqrt(rayleigh / 4)


def march(copper, steps=200, points=300):
    """March the physical equations upward from the leading edge."""
    y = 2.5e-3 * np.linspace(0, 1, points + 1)**2
    gap = np.diff(y)
    cell = 0.5 * (gap[1:] + gap[:-1])
    drive = gravity * density_per_copper * copper / viscosity
    x = height * (np.arange(steps + 1) / steps)**3
    old_theta = np.zeros_like(y)
    old_speed = np.zeros_like(y)
    theta = np.exp(-y / 5e-6)
    total = 0.0
    averages = []
    for k in range(1, steps + 1):
        dx = x[k] - x[k - 1]
        for sweep in range(200):
            area = cumulative_trapezoid(theta, y, initial=0)
            speed = cumulative_trapezoid(drive * (area[-1] - area),
                                         y, initial=0)
            inflow = np.cumsum((speed - old_speed)[1:-1] * cell) / dx
            v = np.concatenate(([0.0], -inflow))
            lower = -v[:-1] / 2 - diffusivity / gap[:-1]
            upper = v[1:] / 2 - diffusivity / gap[1:]
            carried = old_speed[1:-1] * cell / dx
            middle = (carried + (v[:-1] - v[1:]) / 2
                      + diffusivity / gap[:-1] + diffusivity / gap[1:])
            right = carried * old_theta[1:-1]
            right[0] -= lower[0]
            bands = np.zeros((3, points - 1))
            bands[0, 1:] = upper[:-1]
            bands[1] = middle
            bands[2, :-1] = lower[1:]
            fresh = np.concatenate(([1.0],
                                    solve_banded((1, 1), bands, right),
                                    [0.0]))
            change = np.max(np.abs(fresh - theta))
            theta = 0.5 * (theta + fresh)
            if change < 1e-9:
                break
        assert change < 1e-9, "march did not converge"
        local = (2 * faraday * diffusivity * copper
                 * (1 - theta[1]) / gap[0])
        total += local * dx
        averages.append(total / x[k])
        old_theta, old_speed = theta.copy(), speed.copy()
    return x[1:], np.array(averages), local, speed[-1]


# First-order marching error is below one percent on this grid
march_x, march_average, march_top, march_speed = march(bulk_copper)
assert abs(march_average[-1] / current_mean - 1) < 0.01
assert abs(march_top / current_top - 1) < 0.01
assert abs(march_speed / (speed_scale * outer_speed) - 1) < 0.02
middle_index = len(march_x) // 2
height_power = (np.log(march_average[-1] / march_average[middle_index])
                / np.log(march_x[-1] / march_x[middle_index]))
assert abs(height_power + 0.25) < 0.01
half_average = march(bulk_copper / 2)[1][-1]
concentration_power = np.log2(march_average[-1] / half_average)
assert abs(concentration_power - 1.25) < 0.01


# Inertia at the actual Schmidt number
def inertia_equations(eta, s):
    f, f1, f2, theta, slope = s
    return np.vstack((f1, f2, -theta - (3 * f * f2 - 2 * f1**2) / schmidt,
                      slope, -3 * f * slope))


def inertia_boundary(a, b):
    return np.array([a[0], a[1], a[3] - 1, b[1], b[3]])


far = 10 * np.sqrt(schmidt)
wide = np.concatenate((np.linspace(0, eta_end, 200),
                       np.geomspace(eta_end, far, 250)[1:]))
near = inner.sol(np.minimum(wide, eta_end))
speed_guess = near[1] * np.exp(-wide / (0.6 * np.sqrt(schmidt)))
inside = wide < eta_end
start = np.vstack((cumulative_trapezoid(speed_guess, wide, initial=0),
                   speed_guess, np.gradient(speed_guess, wide),
                   near[3] * inside, near[4] * inside))
full = checked_bvp(inertia_equations, inertia_boundary, wide, start)
inertia_factor = -full.sol(0.0)[4] / wall_gradient
assert 0.97 < inertia_factor < 1.0
sample = np.linspace(0, far, 20001)
speed_profile = full.sol(sample)[1]
peak = np.argmax(speed_profile)
fall = peak + np.argmax(speed_profile[peak:] < 0.1 * speed_profile[peak])
peak_speed = speed_scale * speed_profile[peak]
moving_width = length_scale * sample[fall]


# Three-ion transport; concentrations are divided by bulk copper.
# All acid is counted as H+ and HSO4-, and sulfate from copper as HSO4-.
def ion_solution(proton_bulk, weight_ratio):
    anion_bulk = proton_bulk + 2

    def equations(eta, s):
        f, f1, f2, m, h, nm, nh, na = s
        a = 2 * m + h
        field = ((2 * nm + nh / ratio_proton - na / ratio_bisulfate)
                 / (4 * m + h + a))
        dm = nm - 2 * m * field
        dh = nh / ratio_proton - h * field
        da = na / ratio_bisulfate + a * field
        acid_excess = (a - m) - (anion_bulk - 1)
        buoyancy = 1 - m - weight_ratio * acid_excess
        return np.vstack((f1, f2, -buoyancy, dm, dh,
                          -3 * f * dm, -3 * f * dh, -3 * f * da))

    def boundary(a, b):
        return np.array([a[0], a[1], a[3], a[6], a[7],
                         b[2], b[3] - 1, b[4] - proton_bulk])

    base = inner.sol(eta)
    flux = -base[4]
    rest = 2 * (wall_gradient - flux)
    share = ratio_proton / (ratio_proton + ratio_bisulfate)
    guess = np.vstack((base[0], base[1], base[2], 1 - base[3],
                       proton_bulk + base[3], flux,
                       rest * share, -rest * (1 - share)))
    return checked_bvp(equations, boundary, eta, guess)


proton_bulk = (bulk_acid - bulk_copper) / bulk_copper
ions = ion_solution(proton_bulk, 0.0)
ion_flux = ions.sol(0.0)[5]
migration_factor = ion_flux / wall_gradient
wall_ions = ions.sol(0.0)
acid_excess_wall = (wall_ions[3] + wall_ions[4]) - (proton_bulk + 1)
# With very large support the ion theory must return to plain diffusion
large_support_flux = ion_solution(300.0, 0.0).sol(0.0)[5]
assert abs(large_support_flux / wall_gradient - 1) < 0.005
weight_ratio = density_per_acid / density_per_copper
small = 0.02
plus = ion_solution(proton_bulk, small)
minus = ion_solution(proton_bulk, -small)
acid_current_change = (weight_ratio * (plus.sol(0.0)[5] - minus.sol(0.0)[5])
                       / (2 * small * ion_flux))
acid_speed_change = (weight_ratio
                     * (plus.sol(eta_end)[1] - minus.sol(eta_end)[1])
                     / (2 * small * ions.sol(eta_end)[1]))

# Heating: only the overpotential heat is counted, all of it put into the liquid.
# The reversible heat of copper deposition, which may be of similar size, is left out.
# The heat is taken to convect by itself. The copper-driven flow also carries
# heat away, so this overestimates the warming and the change in current.
# The large-Schmidt coefficient is used for heat too. At the Prandtl number here,
# about 8, heat convecting alone would give nearer 0.14 K and 4.1 mm.
heat_flux = current_mean * overpotential
thermal_rayleigh_per_kelvin = (gravity * heat_expansion * height**3
                               / (viscosity / density * heat_diffusivity))
temperature_rise = (heat_flux * height
                    / (mean_coefficient * heat_conductivity
                       * thermal_rayleigh_per_kelvin**0.25))**0.8
thermal_width = heat_conductivity * temperature_rise / heat_flux
thermal_shear = (density * heat_expansion * temperature_rise * thermal_width
                 / (density_difference * delta_mean))
thermal_current_change = (1 + thermal_shear)**(1 / 3) - 1
build_time = delta_mean**2 / (np.pi * diffusivity)
plating_rate = (current_mean * copper_molar_mass
                / (2 * faraday * copper_density))

print(f"Cathode height: {height*100:.1f} cm")
print(f"Bulk copper sulfate: {bulk_copper/1000:.2f} mol/L")
print(f"Bulk sulfuric acid: {bulk_acid/1000:.2f} mol/L")
print(f"Cupric diffusivity: {diffusivity:.2e} m2/s")
print(f"Viscosity: {viscosity*1000:.2f} mPa s")
print(f"Bath density: {density:.0f} kg/m3")
print(f"Density slope, copper sulfate: {density_per_copper:.3f} kg/mol")
print(f"Density slope, acid: {density_per_acid:.3f} kg/mol")
print(f"Gravity: {gravity:.5f} m/s2")
print(f"Faraday constant: {faraday:.2f} C/mol")
print(f"Density difference: {density_difference:.2f} kg/m3")
print(f"Relative density difference: {100*density_difference/density:.2f} %")
print(f"Rayleigh number: {rayleigh:.4e} (no unit)")
print(f"Rayleigh number to 1/4: {rayleigh**0.25:.2f} (no unit)")
print(f"Schmidt number: {schmidt:.0f} (no unit)")
print(f"Grashof number: {grashof:.3e} (no unit)")
print(f"Wall gradient -theta'(0): {wall_gradient:.5f} (no unit)")
print(f"Outer speed f'(infinity): {outer_speed:.5f} (no unit)")
print(f"Local coefficient: {local_coefficient:.5f} (no unit)")
print(f"Average coefficient C: {mean_coefficient:.5f} (no unit)")
print(f"Integral-method coefficient: {integral_coefficient:.5f} (no unit)")
print(f"Average Sherwood number: {sherwood:.1f} (no unit)")
print(f"Average diffusion thickness: {delta_mean*1000:.4f} mm")
print(f"Thickness 1 cm above bottom: {delta_low*1000:.4f} mm")
print(f"Thickness at top: {delta_top*1000:.4f} mm")
print(f"Average limiting current: {current_mean/10:.3f} mA/cm2")
print(f"Same current in SI: {current_mean:.2f} A/m2")
print(f"Limiting current at top: {current_top/10:.3f} mA/cm2")
print(f"March, average current: {march_average[-1]/10:.3f} mA/cm2")
print(f"March, top current: {march_top/10:.3f} mA/cm2")
print(f"March, height exponent: {height_power:.4f} (no unit)")
print(f"March, copper exponent: {concentration_power:.4f} (no unit)")
print(f"Copper growth at limit: {plating_rate*3.6e9:.2f} um/h")
print(f"Peak rise velocity at top: {peak_speed*1000:.2f} mm/s")
print(f"Width to 10% of peak velocity: {moving_width*1000:.2f} mm")
print(f"Layer build time: {build_time:.1f} s")
print(f"Current change, inertia: {100*(inertia_factor-1):.2f} %")
print(f"Proton/cupric diffusivity: {ratio_proton:.1f} (no unit)")
print(f"Bisulfate/cupric diffusivity: {ratio_bisulfate:.1f} (no unit)")
print(f"Current change, migration: {100*(migration_factor-1):.2f} %")
print(f"Acid excess at wall: {acid_excess_wall*bulk_copper/1000:.4f} mol/L")
print(f"Current change, acid weight: {100*acid_current_change:.1f} % (linear)")
print(f"Outer speed, acid weight: {100*acid_speed_change:.1f} % (linear)")
print(f"Viscosity variation assumed: {100*viscosity_change:.1f} %")
print(f"Current scale, D and mu variation: {100*viscosity_change:.1f} %")
print(f"Overpotential for heating: {overpotential:.2f} V")
print(f"Overpotential heat flux: {heat_flux:.2f} W/m2")
print(f"Wall temperature rise if heat convects alone: {temperature_rise:.3f} K")
print(f"Thermal layer thickness if heat convects alone: {thermal_width*1000:.2f} mm")
print(f"Current change if heat convects alone (overestimate): {100*thermal_current_change:.2f} %")
print("every check passed")
```

It prints:

```
Cathode height: 10.0 cm
Bulk copper sulfate: 0.10 mol/L
Bulk sulfuric acid: 1.50 mol/L
Cupric diffusivity: 6.00e-10 m2/s
Viscosity: 1.30 mPa s
Bath density: 1100 kg/m3
Density slope, copper sulfate: 0.150 kg/mol
Density slope, acid: 0.060 kg/mol
Gravity: 9.80665 m/s2
Faraday constant: 96485.33 C/mol
Density difference: 15.00 kg/m3
Relative density difference: 1.36 %
Rayleigh number: 1.8859e+11 (no unit)
Rayleigh number to 1/4: 658.99 (no unit)
Schmidt number: 1970 (no unit)
Grashof number: 9.575e+07 (no unit)
Wall gradient -theta'(0): 0.71099 (no unit)
Outer speed f'(infinity): 0.51068 (no unit)
Local coefficient: 0.50275 (no unit)
Average coefficient C: 0.67033 (no unit)
Integral-method coefficient: 0.74070 (no unit)
Average Sherwood number: 441.7 (no unit)
Average diffusion thickness: 0.2264 mm
Thickness 1 cm above bottom: 0.1697 mm
Thickness at top: 0.3018 mm
Average limiting current: 5.115 mA/cm2
Same current in SI: 51.15 A/m2
Limiting current at top: 3.836 mA/cm2
March, average current: 5.107 mA/cm2
March, top current: 3.840 mA/cm2
March, height exponent: -0.2493 (no unit)
March, copper exponent: 1.2500 (no unit)
Copper growth at limit: 6.77 um/h
Peak rise velocity at top: 2.55 mm/s
Width to 10% of peak velocity: 18.54 mm
Layer build time: 27.2 s
Current change, inertia: -0.59 %
Proton/cupric diffusivity: 13.0 (no unit)
Bisulfate/cupric diffusivity: 2.0 (no unit)
Current change, migration: 4.41 %
Acid excess at wall: 0.0163 mol/L
Current change, acid weight: -6.5 % (linear)
Outer speed, acid weight: -28.3 % (linear)
Viscosity variation assumed: 6.0 %
Current scale, D and mu variation: 6.0 %
Overpotential for heating: 0.40 V
Overpotential heat flux: 20.46 W/m2
Wall temperature rise if heat convects alone: 0.130 K
Thermal layer thickness if heat convects alone: 3.82 mm
Current change if heat convects alone (overestimate): 1.59 %
every check passed
```
